Saturation voltage of a MOSFET from weak to strong inversion

Result

Let saturation begin where the inversion charge at the drain has fallen to a chosen fraction ξ of the inversion charge at the source. The drain-to-source voltage at that point is

V_DSsat = φ_t [ ln(1/ξ) + (1 − ξ)(√(1 + 4 IC) − 1) ].

Here φ_t = kT/e is the thermal voltage, with e the elementary charge, and IC is the inversion coefficient, defined in step 3. One expression covers weak, moderate and strong inversion.

Conventions

The transistor is an n-channel device of width W and channel length L. The coordinate x runs along the channel from the source (x = 0) to the drain (x = L). The body is tied to the source, and voltages are measured from the source. The drain current I_D is positive when conventional current flows from drain to source. Q(x) is the magnitude of the electron charge per unit area, so Q > 0. Subscripts s and d mark values at the source and drain ends.

Premises

P1. The state is steady. There is no generation, recombination or gate leakage in the channel, so I_D is the same at every x. The channel is uniform across its width, and L does not depend on the drain voltage.

P2. Electrons move by drift and diffusion with a constant mobility μ and a diffusion coefficient D = μφ_t (Einstein relation).

P3. At fixed gate voltage the inversion charge is linear in the surface potential ψ:
Q = n C_ox (ψ_P − ψ).
C_ox is the oxide capacitance per unit area, n is a constant slope factor, and ψ_P is the surface potential at which the linear law gives Q = 0.

P4. The electrons are non-degenerate and follow
Q = Q₀ exp[(ψ − V)/φ_t],
with Q₀ constant along the channel. V(x) is the channel voltage, that is, the electron quasi-Fermi potential measured from the source. The contacts fix V(0) = 0 and V(L) = V_DS.

P5. The pinch-off voltage V_P, defined in step 4, depends linearly on the gate voltage:
V_P = (V_GS − V_T)/n.
The threshold voltage V_T is thus the gate voltage at which V_P = 0. This premise is needed when results are expressed through V_GS, but not for the formula in terms of IC.

Step 1. Current in terms of the end charges

Electrons drift towards higher ψ and diffuse towards lower Q. Their particle flow in the +x direction, multiplied by e, is the conventional current from drain to source:

I_D = μW (Q dψ/dx − φ_t dQ/dx).

P3 gives dψ = −dQ/(n C_ox). Substituting,

I_D = −μW [Q/(n C_ox) + φ_t] dQ/dx.

The first term in the bracket is drift and the second is diffusion. Since I_D does not depend on x, integrating from x = 0 to x = L gives

I_D L = μW ∫ [Q/(n C_ox) + φ_t] dQ, with Q running from Q_d to Q_s,
I_D L = μW [ (Q_s² − Q_d²)/(2n C_ox) + φ_t (Q_s − Q_d) ].

Now define a dimensionless charge and a specific current:

q = Q/(2n C_ox φ_t),
I_spec = 2n μ C_ox φ_t² W/L.

With Q = 2n C_ox φ_t q, the quadratic term becomes 2n C_ox φ_t² (q_s² − q_d²), and the linear term becomes 2n C_ox φ_t² (q_s − q_d). Both carry the same prefactor, so

I_D = I_spec [ (q_s² + q_s) − (q_d² + q_d) ].

The squares come from drift and the linear terms from diffusion.

Step 2. Drain voltage in terms of the end charges

Taking the logarithm of P4 and solving for the channel voltage gives

V = ψ − φ_t ln(Q/Q₀).

Differentiate along the channel. From P3 and the definition of q, dψ = −2φ_t dq. Also dQ/Q = dq/q. Therefore

dV = −φ_t (2 + 1/q) dq.

Integrating from the source, where V = 0, to the drain, where V = V_DS, gives

V_DS = φ_t [ 2(q_s − q_d) + ln(q_s/q_d) ].

The first term is the rise in surface potential from source to drain. The second comes from the fall in electron density.

The factor −φ_t(2 + 1/q) is negative for every q > 0, so q_d falls steadily as V_DS rises. As q_d → 0 the logarithm grows without bound, so every charge ratio between 0 and 1 is reached at exactly one positive V_DS.

Step 3. Inversion coefficient

Hold the gate voltage fixed. At the source V = 0, so P3 and P4 together fix q_s: the linear law decreases with ψ, the exponential law increases with ψ, and the two curves cross once. The drain voltage does not enter, so q_s is independent of V_DS.

As V_DS → ∞, q_d → 0 and the current approaches the plateau

I_F = I_spec (q_s² + q_s).

The inversion coefficient is defined here as the normalised plateau current:

IC = I_F/I_spec = q_s² + q_s.

This is a quadratic equation for q_s. Its positive root is

q_s = [√(1 + 4 IC) − 1]/2, or equivalently 2q_s = √(1 + 4 IC) − 1.

Weak inversion means q_s ≪ 1, where IC approaches q_s and diffusion carries the plateau current. Strong inversion means q_s ≫ 1, where IC approaches q_s² in ratio and drift carries it. In general the diffusion share of the plateau current is q_s/(q_s² + q_s) = 1/(1 + q_s).

Step 4. Saturation voltage

The criterion for the edge of saturation is

q_d = ξ q_s, with 0 < ξ < 1.

Insert it into the result of step 2:

V_DSsat = φ_t [ 2(1 − ξ) q_s + ln(1/ξ) ].

Replacing 2q_s by √(1 + 4 IC) − 1 gives

V_DSsat = φ_t [ ln(1/ξ) + (1 − ξ)(√(1 + 4 IC) − 1) ],

which is the stated result. It contains no mobility, oxide capacitance or slope factor once IC is given. Those quantities enter through I_spec, which sets the current belonging to that IC.

The gate voltage is connected to q_s as follows. P3 reads ψ = ψ_P − 2φ_t q. Inserting this into V = ψ − φ_t ln(Q/Q₀) and collecting the constants gives

2q + ln q = (V_P − V)/φ_t,
V_P = ψ_P + φ_t ln[Q₀/(2n C_ox φ_t)].

At the source, with P5, this becomes

(V_GS − V_T)/(nφ_t) = 2q_s + ln q_s.

With this threshold convention, V_GS = V_T corresponds to q_s = 0.426 and IC = 0.608.

Step 5. What the charge ratio means for the current

Two consequences show what a choice of ξ demands of the output characteristic.

First, consider the output conductance. The relation in P4 gives φ_t dQ/dx = Q (dψ/dx − dV/dx). Inserting this into the drift-diffusion current leaves I_D = μW Q dV/dx. Integrating over the channel,

I_D = (μW/L) ∫ Q dV, with V running from 0 to V_DS.

At fixed gate voltage, Q is a function of V alone. Differentiating with respect to the upper limit therefore gives

g_ds = dI_D/dV_DS = (μW/L) Q_d = I_spec q_d/φ_t.

At V_DS = 0 the drain charge equals the source charge, so g_ds = I_spec q_s/φ_t there. The ratio of the two conductances is q_d/q_s. The number ξ is thus the factor by which the output conductance has dropped from its value at V_DS = 0.

Second, consider how far the current still lies below its plateau. The relative shortfall is

δ = (I_F − I_D)/I_F = (q_d² + q_d)/(q_s² + q_s).

At the edge, q_d = ξ q_s, so

δ = ξ (1 + ξ q_s)/(1 + q_s).

Its derivative with respect to q_s is −ξ(1 − ξ)/(1 + q_s)², which is negative. The shortfall therefore decreases from ξ in the weak-inversion limit to ξ² in the strong-inversion limit.

The distinction between I_F and I_D also matters when a current is specified. If the normalised current at the edge itself is given, i = I_D/I_spec, then

i = (1 − ξ²) q_s² + (1 − ξ) q_s.

Dividing by 1 − ξ and taking the positive root gives

q_s = { √[1 + 4i(1 + ξ)/(1 − ξ)] − 1 } / [2(1 + ξ)].

This q_s then goes into V_DSsat = φ_t [2(1 − ξ) q_s + ln(1/ξ)]. The formula with IC applies when IC is the plateau value.

Step 6. Limits and crossover

Weak inversion. As IC → 0 at fixed ξ, the square root tends to 1 and

V_DSsat → φ_t ln(1/ξ).

For ξ = 0.01 this is 4.61 φ_t. The limit does not depend on the gate voltage.

Strong inversion. As IC → ∞, √(1 + 4 IC) − 2√IC → 0. Hence

V_DSsat/φ_t − 2(1 − ξ)√IC → ln(1/ξ) − (1 − ξ).

The right-hand side is constant while √IC grows, so the ratio of V_DSsat to 2φ_t√IC tends to 1 − ξ. The leading behaviour is

V_DSsat ≈ (1 − ξ) · 2φ_t√IC.

In the same limit, q_s/√IC → 1 and (ln q_s)/q_s → 0. The gate relation then shows that (V_GS − V_T)/n divided by 2φ_t√IC tends to 1. Thus

V_DSsat ≈ (1 − ξ)(V_GS − V_T)/n.

The familiar form (V_GS − V_T)/n = 2φ_t√IC follows if ξ is also taken to zero, slowly enough that ln(1/ξ)/√IC → 0.

Crossover. The logarithmic term and the charge term in V_DSsat are equal when

√(1 + 4 IC) − 1 = a, with a = ln(1/ξ)/(1 − ξ).

Solving for IC gives

IC_x = (a/2)(1 + a/2).

For ξ = 0.01 this is IC_x = 7.74. Below IC_x the logarithmic term is the larger one, and above it the charge term is.

Dependence on the choices. At fixed ξ and temperature, V_DSsat rises with IC, because √(1 + 4 IC) does. At fixed IC, dV_DSsat/dξ = −φ_t (1/ξ + 2q_s) is negative, so a stricter criterion needs more voltage. Replacing ξ by ξ/2 raises V_DSsat by φ_t (ln 2 + ξ q_s).

Numerical illustration: a silicon tail current source

An n-channel silicon transistor supplies the tail current of a differential pair. Its source and body are at ground, its gate is at a fixed bias, and its drain is the common-source node of the pair. The transistor is modelled by P1 to P5 at T = 300 K and IC = 4, with the criterion ξ = 0.01. The slope factor is assumed to be n = 1.3; it is used for the gate bias and not for V_DSsat.

1. Thermal voltage: φ_t = kT/e = 25.85 mV.

2. Source charge: √(1 + 4 IC) = 4.123, so q_s = 1.562. The diffusion share of the plateau current is 1/(1 + q_s) = 0.390, and drift supplies the remaining 0.610.

3. The two terms of the formula: ln(1/ξ) = 4.605 and (1 − ξ)(√(1 + 4 IC) − 1) = 3.092. The logarithmic term is the larger, as expected for IC below IC_x.

4. Saturation voltage: V_DSsat = 7.697 φ_t = 199 mV.

The common-source node must therefore stay at least 199 mV above ground to meet the criterion. At that voltage the output conductance is 0.01 of its value at V_DS = 0, and the tail current lies 0.396 % below its plateau. Halving ξ would cost another 18.3 mV.

The gate bias follows from the gate relation: V_GS − V_T = nφ_t (2q_s + ln q_s) = 120 mV.

If the value 4 were instead the normalised current at the edge of saturation, the root from step 5 would give q_s = 1.565 and V_DSsat = 199.2 mV, against 199.0 mV for the plateau definition.

Finally, consider the headroom suggested by the strong-inversion form, 2φ_t√IC = 103 mV. With V_DS set to this value, the relation 2q_d + ln q_d = (V_P − V_DS)/φ_t gives q_d = 0.333. The charge ratio is then 0.214 instead of 0.01, and the tail current is 11.1 % below its plateau. At this inversion coefficient the model therefore requires the full expression, with V_DSsat = 199 mV, to satisfy the chosen criterion.